# Which quasi-Fermi level sets the filling of an illuminated trap?: a numerical check

```python
"""Filling of a deep level under steady light.

Result under test: with np > ni^2 the filled fraction f of a trap lies strictly
between the Fermi values f_n and f_p of the two bands. Where both
emission rates, cn*n1 and cp*p1, are far below the total capture rate
cn*n + cp*p, f is close to f0 = cn*n/(cn*n + cp*p) and hardly depends on the
energy of the level. With well-split quasi-Fermi levels this holds several kT
inside both demarcation energies, but not close to them.

n, p     free electron and hole densities (cm^-3)
cn, cp   capture coefficients (cm^3/s)
n1, p1   carrier densities when a Fermi level lies at the trap (cm^-3)
Nt, NA   trap and acceptor densities (cm^-3); G generation (cm^-3 s^-1)
Energies are in eV above the valence-band edge.
The trap is a donor: positive when empty, neutral when filled.
"""
import numpy as np
import sympy as sp
from scipy.constants import k, e, h, c
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import gamma

# ---- inputs: rough typical values for interstitial iron in p-type silicon
T0 = 300.0
GAP, NC300, NV300 = 1.12, 2.8e19, 2.7e19
LEVEL = 0.38
SIGMA_N, SIGMA_P = 4e-14, 7e-17          # cm^2
V_N, V_P = 2.0e7, 1.6e7                  # cm/s
NA, NT, G = 1e16, 2e12, 1e19
WIDTH, ABS_LENGTH, WAVELENGTH = 0.018, 0.06, 1050e-9   # cm, cm, m
HOLE_BARRIER = 0.045                     # eV, thermally activated hole capture


def parameters(T=T0, scale_n=1.0, scale_p=1.0):
    """Thermal energy, gap, band densities and capture coefficients at T."""
    kT = k * T / e
    gap = GAP - 2.7e-4 * (T - T0)
    s = T / T0
    activation = np.exp(HOLE_BARRIER * e / k * (1 / T0 - 1 / T))
    cn = scale_n * SIGMA_N * V_N * np.sqrt(s)
    cp = scale_p * SIGMA_P * V_P * np.sqrt(s) * activation
    return kT, gap, NC300 * s**1.5, NV300 * s**1.5, cn, cp


def level_densities(E, par):
    kT, gap, Nc, Nv = par[:4]
    return Nc * np.exp(-(gap - E) / kT), Nv * np.exp(-E / kT)


def occupation(n, p, cn, cp, n1, p1):
    return (cn * n + cp * p1) / (cn * (n + n1) + cp * (p + p1))


def evolve(par, gen=G, start=None, degeneracy=1.0, t_end=0.02):
    """Integrate n, p and trapped electrons q; return their final values."""
    cn, cp = par[4:]
    n1, p1 = level_densities(LEVEL, par)
    n1, p1 = n1 / degeneracy, p1 * degeneracy
    if start is None:                    # dark equilibrium, neutral crystal
        p = NA
        for _ in range(50):
            q, n = NT * p1 / (p + p1), n1 * p1 / p
            p = NA - NT + q + n
        start = [n, p, q]

    def rhs(t, y):
        n, p, q = y
        un = cn * n * (NT - q) - cn * n1 * q
        up = cp * p * q - cp * p1 * (NT - q)
        return [gen - un, gen - up, un - up]

    def jac(t, y):
        n, p, q = y
        un_n, un_q = cn * (NT - q), -cn * (n + n1)
        up_p, up_q = cp * q, cp * (p + p1)
        return np.array([[-un_n, 0, -un_q], [0, -up_p, -up_q],
                         [un_n, -up_p, un_q - up_q]])

    sol = solve_ivp(rhs, (0, t_end), start, method="Radau", jac=jac,
                    rtol=1e-9, atol=1.0)
    assert sol.success
    return sol.y[:, -1]


# ---- test: multiphonon capture and its reverse obey detailed balance
par = parameters()
kT, gap, Nc, Nv, cn, cp = par
size, huang_rhys, quantum, phonons = 100, 3.0, 0.04, 9
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
shift = np.sqrt(huang_rhys) * (lower.T - lower)
overlap_capture, overlap_emission = expm(shift)**2, expm(-shift)**2
weight = np.exp(-np.arange(size) * quantum / kT)
weight /= weight.sum()
capture_sum = sum(weight[m] * overlap_capture[m + phonons, m]
                  for m in range(40))
emission_sum = sum(weight[m] * overlap_emission[m - phonons, m]
                   for m in range(phonons, 49))
phonon_ratio = capture_sum / emission_sum
assert abs(phonon_ratio / np.exp(phonons * quantum / kT) - 1) < 1e-6

# ---- test: summed over the band, emission is (mean capture coefficient)*n1
depth = 10.0                             # level depth below the band, in kT


def band_integral(func):
    return quad(lambda x: np.sqrt(x) * func(x), 0, 60, epsabs=0,
                epsrel=1e-9, limit=300)[0]


def coefficient(x):                      # energy-dependent capture
    return (1 + 0.3 * x)**2


for eta in (-14.0, -8.0):                # two positions of the quasi-Fermi level
    def fermi(x):
        return 1 / (1 + np.exp(x - eta))
    mean_c = (band_integral(lambda x: fermi(x) * coefficient(x))
              / band_integral(fermi))
    emitted = band_integral(lambda x: (1 - fermi(x)) * coefficient(x)
                            * np.exp(-x - depth))
    # tolerance: Boltzmann limit, error of order exp(eta)
    assert abs(emitted / (mean_c * gamma(1.5) * np.exp(-depth)) - 1) < 1e-3

# ---- test: exact identities from the symbolic balance of four processes
sn, spp, sn1, sp1, scn, scp, sf, sNt = sp.symbols(
    "n p n1 p1 cn cp f Nt", positive=True)
balance = (scn * sn * (1 - sf) - scn * sn1 * sf
           - scp * spp * sf + scp * sp1 * (1 - sf))
f_sym = sp.solve(balance, sf)[0]
D = scn * (sn + sn1) + scp * (spp + sp1)
fn_sym, fp_sym = sn / (sn + sn1), sp1 / (spp + sp1)
excess = sn * spp - sn1 * sp1
r_sym = scn * sn + scp * spp
f0_sym = scn * sn / r_sym
net_capture = sNt * (scn * sn * (1 - f_sym) - scn * sn1 * f_sym)
identities = [
    f_sym - (scn * (sn + sn1) * fn_sym + scp * (spp + sp1) * fp_sym) / D,
    fn_sym - f_sym - scp * excess / ((sn + sn1) * D),
    f_sym - fp_sym - scn * excess / ((spp + sp1) * D),
    net_capture - sNt * scn * scp * excess / D,
    net_capture - sNt * scn * (sn + sn1) * (fn_sym - f_sym),
    f_sym - f0_sym - ((1 - f0_sym) * scp * sp1 - f0_sym * scn * sn1) / D]
for identity in identities:
    assert sp.simplify(identity) == 0

# ---- the lit crystal, by time integration from the dark
n1, p1 = level_densities(LEVEL, par)
lit = evolve(par)
n, p, q = lit
f = q / NT
f_n, f_p = n / (n + n1), p1 / (p + p1)
rn, rp = cn * n, cp * p
r = rn + rp
f0 = rn / r
rate = NT * cn * cp * (n * p - n1 * p1) / (cn * (n + n1) + cp * (p + p1))
assert abs(f / occupation(n, p, cn, cp, n1, p1) - 1) < 1e-5
assert abs(rate / G - 1) < 1e-5
assert abs((p + NT - q - n) / NA - 1) < 1e-8
assert f_p < f < f_n and f - f_p > 0.1 and f_n - f > 0.1

# ---- test: light off brings back one common Fermi level
dark = evolve(par, gen=0.0, start=lit)
f_dark = dark[2] / NT
assert abs(f_dark / (p1 / (dark[1] + p1)) - 1) < 1e-4
assert abs(dark[0] * dark[1] / (n1 * p1) - 1) < 1e-3

# ---- test: demarcation energies, plateau between them, Fermi tails outside
F_n, F_p = gap - kT * np.log(Nc / n), kT * np.log(Nv / p)
E_dn = F_n + kT * np.log(1 + rp / rn)
E_dp = F_p - kT * np.log(1 + rn / rp)


def filling_at(E):
    return occupation(n, p, cn, cp, *level_densities(E, par))


half_up = brentq(lambda E: filling_at(E) - f0 / 2, LEVEL, gap)
half_down = brentq(lambda E: 1 - filling_at(E) - (1 - f0) / 2, 0, LEVEL)
assert abs(half_up - E_dn) < 1e-6 and abs(half_down - E_dp) < 1e-6
for E in np.linspace(E_dp, E_dn, 41):
    a, b = level_densities(E, par)
    assert abs(filling_at(E) - f0) <= max(cn * a, cp * b) / r + 1e-12
high, low = E_dn + 6 * kT, E_dp - 6 * kT
a = level_densities(high, par)[0]
b = level_densities(low, par)[1]
assert abs(filling_at(high) / (n / (n + a)) - 1) < np.exp(-6)
assert abs((1 - filling_at(low)) / (p / (p + b)) - 1) < np.exp(-6)

# ---- test: at fixed generation the hole capture rate fixes the filling
variants = {}
for name, sn_, sp_ in (("sigma_n halved", 0.5, 1), ("sigma_p halved", 1, 0.5),
                       ("sigma_p doubled", 1, 2)):
    par_v = parameters(scale_n=sn_, scale_p=sp_)
    state = evolve(par_v)
    variants[name] = (state[2] / NT, state[0])
    # tolerance: neglected hole emission, below one percent here
    assert abs(variants[name][0] / (G / (NT * par_v[5] * state[1])) - 1) < 1e-2
assert abs(variants["sigma_n halved"][0] / f - 1) < 3e-3

# ---- sizes of neglected effects
x = WIDTH / ABS_LENGTH
G_front = G * x / (1 - np.exp(-x))
G_back = G_front * np.exp(-x)
f_front = evolve(par, gen=G_front)[2] / NT
f_back = evolve(par, gen=G_back)[2] / NT
flux = G_front * ABS_LENGTH
power = flux * h * c / WAVELENGTH
f_hot = evolve(parameters(340.0))[2] / NT
f_deg = evolve(par, degeneracy=2.0)[2] / NT
optical = 1e-16 * flux                   # rough photoionization cross-section
other = 5e-15 * n * p + 1e-30 * n * p**2 + 2 * 10.0 * n / WIDTH

# ---- output
print(f"T = {T0:.0f} K, kT = {kT:.5f} eV, gap = {gap:.2f} eV")
print(f"Nc = {Nc:.2e}, Nv = {Nv:.2e}, ni = {np.sqrt(n1*p1):.3e} cm^-3")
print(f"level = {LEVEL:.2f} eV; NA = {NA:.1e}, Nt = {NT:.1e} cm^-3")
print(f"sigma_n = {SIGMA_N:.1e}, sigma_p = {SIGMA_P:.1e} cm^2")
print(f"thermal speeds: electrons {V_N:.1e}, holes {V_P:.1e} cm/s")
print(f"cn = {cn:.3e}, cp = {cp:.3e} cm^3/s, cn/cp = {cn/cp:.1f}")
print(f"generation G = {G:.2e} cm^-3 s^-1")
print(f"wafer {WIDTH*1e4:.0f} um, absorption length {ABS_LENGTH*1e4:.0f} um, "
      f"wavelength {WAVELENGTH*1e9:.0f} nm")
print(f"entering flux {flux:.2e} cm^-2 s^-1, power {power:.3f} W/cm^2")
print(f"phonon test: S = {huang_rhys:.0f}, quantum {quantum:.2f} eV, "
      f"{phonons} phonons, capture/reverse = {phonon_ratio:.4e}")
print(f"n1 = {n1:.3e}, p1 = {p1:.3e} cm^-3")
print(f"lit: n = {n:.4e}, p = {p:.5e} cm^-3, n/p = {n/p:.3e}")
print(f"capture rates: electrons {rn:.3e}, holes {rp:.3e} s^-1")
print(f"emission rates: electrons {cn*n1:.3e}, holes {cp*p1:.3e} s^-1")
print(f"filled fraction f = {f:.4f}, plateau f0 = {f0:.4f}")
print(f"Fermi values: 1-f_n = {1-f_n:.3e}, f_p = {f_p:.3e}")
print(f"dark filling after light off = {f_dark:.3e}")
print(f"positive iron: lit {NT-q:.3e}, dark {NT-dark[2]:.3e} cm^-3")
print(f"SRH rate = {rate:.4e} cm^-3 s^-1, lifetime n/G = {n/G*1e6:.3f} us")
print(f"F_n = {F_n:.4f}, F_p = {F_p:.4f} eV")
print(f"demarcation energies: upper {E_dn:.4f}, lower {E_dp:.4f} eV")
print("Hypothetical levels, same n, p, cn, cp: E (eV), f, f_n, f_p, formal EF (eV)")
for E in (0.10, 0.20, 0.30, 0.38, 0.55, 0.70, 0.85):
    a, b = level_densities(E, par)
    fe = filling_at(E)
    print(f"  {E:.2f}  {fe:.4e}  {n/(n+a):.4e}  {b/(p+b):.4e}  "
          f"{E + kT*np.log(fe/(1-fe)):.4f}")
print(f"same level, n and p, but cn = cp: f = "
      f"{occupation(n, p, cp, cp, n1, p1):.3e}")
print("Injection sweep, p = NA + n: n (cm^-3), f, 1-f, 1-f_n")
for dn in (1e11, 1e12, 1e13, 1e14, 1e15):
    fs = occupation(dn, NA + dn, cn, cp, n1, p1)
    print(f"  {dn:.0e}  {fs:.4f}  {1-fs:.4e}  {n1/(dn+n1):.3e}")
print("Fixed generation, changed cross-section:")
for name, (fv, nv) in variants.items():
    print(f"  {name}: f = {fv:.4f}, n = {nv:.3e} cm^-3")
print(f"nonuniform light, no diffusion: f front {f_front:.4f}, "
      f"back {f_back:.4f}")
print(f"340 K with hole barrier {HOLE_BARRIER:.3f} eV: f = {f_hot:.4f}")
print(f"trap degeneracy factor 2: f = {f_deg:.4f}")
print(f"carrier degeneracy p/(2^1.5 Nv) = {p/(2**1.5*Nv):.2e}")
print(f"optical emission (1e-16 cm^2) = {optical:.1f} s^-1, "
      f"over total capture {optical/r:.1e}")
print(f"radiative+Auger+surface (10 cm/s) over G = {other/G:.2e}")
print("no test failed")
```

Running it gives:

```
T = 300 K, kT = 0.02585 eV, gap = 1.12 eV
Nc = 2.80e+19, Nv = 2.70e+19, ni = 1.076e+10 cm^-3
level = 0.38 eV; NA = 1.0e+16, Nt = 2.0e+12 cm^-3
sigma_n = 4.0e-14, sigma_p = 7.0e-17 cm^2
thermal speeds: electrons 2.0e+07, holes 1.6e+07 cm/s
cn = 8.000e-07, cp = 1.120e-09 cm^3/s, cn/cp = 714.3
generation G = 1.00e+19 cm^-3 s^-1
wafer 180 um, absorption length 600 um, wavelength 1050 nm
entering flux 6.94e+17 cm^-2 s^-1, power 0.131 W/cm^2
phonon test: S = 3, quantum 0.04 eV, 9 phonons, capture/reverse = 1.1162e+06
n1 = 1.037e+07, p1 = 1.116e+13 cm^-3
lit: n = 1.1294e+13, p = 1.00102e+16 cm^-3, n/p = 1.128e-03
capture rates: electrons 9.035e+06, holes 1.121e+07 s^-1
emission rates: electrons 8.295e+00, holes 1.250e+04 s^-1
filled fraction f = 0.4466, plateau f0 = 0.4462
Fermi values: 1-f_n = 9.181e-07, f_p = 1.114e-03
dark filling after light off = 1.115e-03
positive iron: lit 1.107e+12, dark 1.998e+12 cm^-3
SRH rate = 1.0000e+19 cm^-3 s^-1, lifetime n/G = 1.129 us
F_n = 0.7394, F_p = 0.2042 eV
demarcation energies: upper 0.7602, lower 0.1890 eV
Hypothetical levels, same n, p, cn, cp: E (eV), f, f_n, f_p, formal EF (eV)
  0.10  9.8281e-01  1.0000e+00  9.8257e-01  0.2046
  0.20  6.6484e-01  1.0000e+00  5.4082e-01  0.2177
  0.30  4.5370e-01  1.0000e+00  2.4021e-02  0.2952
  0.38  4.4659e-01  1.0000e+00  1.1136e-03  0.3745
  0.55  4.4612e-01  9.9934e-01  1.5536e-06  0.5444
  0.70  4.0667e-01  8.2096e-01  4.6929e-09  0.6902
  0.85  1.3434e-02  1.3662e-02  1.4176e-11  0.7389
same level, n and p, but cn = cp: f = 2.238e-03
Injection sweep, p = NA + n: n (cm^-3), f, 1-f, 1-f_n
  1e+11  0.0082  9.9181e-01  1.037e-04
  1e+12  0.0676  9.3237e-01  1.037e-05
  1e+13  0.4168  5.8320e-01  1.037e-06
  1e+14  0.8761  1.2387e-01  1.037e-07
  1e+15  0.9848  1.5166e-02  1.037e-08
Fixed generation, changed cross-section:
  sigma_n halved: f = 0.4461, n = 2.257e+13 cm^-3
  sigma_p halved: f = 0.8880, n = 5.583e+13 cm^-3
  sigma_p doubled: f = 0.2239, n = 8.053e+12 cm^-3
nonuniform light, no diffusion: f front 0.5166, back 0.3832
340 K with hole barrier 0.045 eV: f = 0.3464
trap degeneracy factor 2: f = 0.4472
carrier degeneracy p/(2^1.5 Nv) = 1.31e-04
optical emission (1e-16 cm^2) = 69.4 s^-1, over total capture 3.4e-06
radiative+Auger+surface (10 cm/s) over G = 1.42e-03
no test failed
```
